# Symmetrizing first-order PAW occupancies under the small group of q: verification in Python

```python
"""Symmetrization of the first-order PAW occupancies rho1_ij under the small group of q.
Plane-wave PAW-form model on an hcp lattice, q = H. Tested: real Wigner matrices vs
quadrature, DFPT vs supercell finite differences, IBZ + symmetrization vs full k mesh."""
import itertools
import numpy as np
from scipy.linalg import eigh, expm, block_diag
from scipy.spatial.transform import Rotation
from scipy.special import gamma, spherical_jn
from scipy.integrate import quad
pi = np.pi
a0, c0, ecut, mu, kT, V0, sv, sig = 4.74, 7.69, 3.0, 0.1, 0.05, 1.0, 1.0, 1.0
ls = np.array([0, 1, 1, 1, 2, 2, 2, 2, 2])  # s; y z x; xy yz z2 xz x2-y2
Dl, Ql = np.array([0.5, 0.3, -1.5]), np.array([0.2, 0.1, 0.5])
Dd, Qd = Dl[ls], Ql[ls]
A = np.array([[a0, 0, 0], [-a0/2, a0*3**.5/2, 0], [0, 0, c0]])
Brec, vol = 2*pi*np.linalg.inv(A).T, abs(np.linalg.det(A))
tau = np.array([[1/3, 2/3, 1/4], [2/3, 1/3, 3/4]])
q, mesh = np.array([1/3, 1/3, 1/2]), np.array([6, 6, 2])
Nk = int(mesh.prod())
cs = lambda z: f"{z.real:+.6f}{z.imag:+.6f}i"

def solid(r):  # |r|^l Y_lm as explicit polynomials
    x, y, z = r.T
    c1, c2 = (3/4/pi)**.5, (15/4/pi)**.5
    return np.stack([0*x+(1/4/pi)**.5, c1*y, c1*z, c1*x, c2*x*y, c2*y*z,
                     (5/16/pi)**.5*(2*z*z-x*x-y*y), c2*x*z, c2/2*(x*x-y*y)], 1)

def wigner_real(l, S):  # (det S)^l C* exp(-i theta n.L) C^T
    d = int(round(np.linalg.det(S)))
    w = Rotation.from_matrix(d*S).as_rotvec()
    m = np.arange(-l, l+1)
    Lp = np.diag(np.sqrt(l*(l+1.)-m[:-1]*(m[:-1]+1)), -1)
    Dc = expm(-1j*(w[0]*(Lp+Lp.T)/2+w[1]*(Lp-Lp.T)/2j+w[2]*np.diag(m)))
    C = np.zeros((2*l+1, 2*l+1), complex)
    C[l, l] = 1
    for n in range(1, l+1):
        C[l+n, l-n], C[l+n, l+n] = 2**-.5, (-1)**n*2**-.5
        C[l-n, l-n], C[l-n, l+n] = 1j*2**-.5, -1j*(-1)**n*2**-.5
    D = d**l*C.conj() @ Dc @ C.T
    assert abs(D.imag).max() < 1e-12
    return D.real

# ---- space group: permutation, lattice vectors L_a, Wigner blocks
ops, met = [], A @ A.T
Ws = np.array(list(itertools.product([-1, 0, 1], repeat=9))).reshape(-1, 3, 3)
Ws = Ws[abs(np.einsum('nji,jk,nkl->nil', Ws, met, Ws)-met).max((1, 2)) < 1e-8]
for W in Ws:
    for b in range(2):
        t = tau[b]-W @ tau[0]
        t = t-np.floor(t+1e-8)
        perm = [b, 1-b]
        L = tau @ W.T+t-tau[perm]
        if abs(L-np.round(L)).max() > 1e-8:
            continue
        L = np.round(L)
        S = A.T @ W @ np.linalg.inv(A.T)
        Wk = np.round(np.linalg.inv(W).T).astype(int)
        sgn = [s for s in (1, -1) if abs((Wk @ q-s*q+.5) % 1-.5).max() < 1e-8][0]
        ph = np.exp(-2j*pi*L @ q)
        Pa = np.zeros((2, 2), complex)
        Pa[perm, [0, 1]] = ph
        ops.append(dict(W=W, t=t, perm=perm, L=L, S=S, Wk=Wk, sgn=sgn, ph=ph, Pa=Pa,
                        D=block_diag(*[wigner_real(l, S) for l in range(3)]),
                        G=np.kron(Pa, S)))
Gq = [g for g in ops if g['sgn'] == 1]
assert len(ops) == 24 and len(Gq) == 12
find = lambda S: [g for g in ops if np.allclose(g['S'], S)][0]
c, s = -.5, 3**.5/2
C3 = find([[c, -s, 0], [s, c, 0], [0, 0, 1]])
sh, gl = find(np.diag([1, 1, -1])), find(np.diag([1, -1, 1]))

# ---- Wigner matrices vs exact quadrature on the sphere
xg, wg = np.polynomial.legendre.leggauss(6)
ct, phi = np.repeat(xg, 12), np.tile(2*pi*np.arange(12)/12, 6)
st = np.sqrt(1-ct**2)
rq, wq = np.stack([st*np.cos(phi), st*np.sin(phi), ct], 1), np.repeat(wg, 12)*2*pi/12
errD = 0
for S in [g['S'] for g in ops]+[-Rotation.from_rotvec([.3, -1.1, .7]).as_matrix()]:
    Dq = (solid(rq)*wq[:, None]).T @ solid(rq @ S)
    errD = max(errD, abs(Dq-block_diag(*[wigner_real(l, S) for l in range(3)])).max())
assert errD < 1e-11

# ---- model
Nl = np.sqrt(2/(sig**(2*ls+3)*gamma(ls+1.5)))
ptil = lambda K: (Nl*(-1j)**ls*(2*pi)**1.5*sig**(2*ls+3)*solid(K)
                  * np.exp(-sig**2*(K**2).sum(1)/2)[:, None])
for l, i in ((0, 0), (1, 2), (2, 6)):  # Fourier transform vs radial quadrature
    I = quad(lambda r: r**(l+2)*np.exp(-r*r/2/sig**2)*spherical_jn(l, 1.3*r), 0, 15)[0]
    ref = (-1j)**l*4*pi*Nl[i]*I*((2*l+1)/4/pi)**.5
    assert abs(ptil(np.array([[0, 0, 1.3]]))[0, i]-ref) < 1e-7
vloc = lambda K1, K2: -V0*(2*pi)**1.5*sv**3*np.exp(
    -sv**2*((K1[:, None]-K2[None])**2).sum(2)/2)
grid = np.array(list(itertools.product(range(-5, 5), repeat=3)))
fermi = lambda e: .5*(1-np.tanh((e-mu)/2/kT))

def pw(kf):
    K = (kf-np.floor(kf+1e-9)+grid) @ Brec
    return K[(K**2).sum(1)/2 < ecut]

def solve(K, pos, v):
    ph = np.exp(-1j*K @ pos.T)
    B = ph[:, :, None]*ptil(K)[:, None, :]/v**.5
    Bf, n = B.reshape(len(K), -1), len(pos)
    H = (np.diag((K**2).sum(1)/2)+vloc(K, K)*(ph @ ph.conj().T)/v
         + (Bf*np.tile(Dd, n)) @ Bf.conj().T)
    e, C = eigh(H, np.eye(len(K))+(Bf*np.tile(Qd, n)) @ Bf.conj().T)
    return ph, B, e, C

def Xk(kf):  # contribution of (k, k+q): X[a, i, j, 3b+beta], spin factor 2
    K, Kp = pw(kf), pw(kf+q)
    (ph, B, e, C), (php, Bp, ep, Cp) = solve(K, tau @ A, vol), solve(Kp, tau @ A, vol)
    x, y = (ep[:, None]-mu)/2/kT, (e[None]-mu)/2/kT
    d = np.where(abs(x-y) < 1e-8, 1e-8, x-y)
    df = -np.sinh(d)/d/(4*kT*np.cosh(x)*np.cosh(y))
    def_ = fermi(ep)[:, None]+e[None]*df
    g0 = (C*fermi(e)) @ C.conj().T
    X = np.zeros((2, 9, 9, 6), complex)
    for b in range(2):
        Vb = (vloc(Kp, K)*np.outer(php[:, b], ph[:, b].conj())/vol
              + (Bp[:, b]*Dd) @ B[:, b].conj().T)
        Sb = (Bp[:, b]*Qd) @ B[:, b].conj().T
        for be in range(3):
            fac = -1j*(Kp[:, be, None]-K[None, :, be])
            M = df*(Cp.conj().T @ (fac*Vb) @ C)-def_*(Cp.conj().T @ (fac*Sb) @ C)
            g1 = Cp @ M @ C.conj().T
            for a in range(2):
                X[a, :, :, 3*b+be] = 2*(Bp[:, a].conj().T @ g1 @ B[:, a]).T
            cm = 1j*(K[:, be, None]-K[None, :, be])*g0  # moving projectors
            X[b, :, :, 3*b+be] += 2*(B[:, b].conj().T @ cm @ B[:, b]).T
    return X, 2*fermi(e).sum(), len(K)

ks = list(itertools.product(*map(range, mesh)))
res = {k: Xk(np.array(k)/mesh) for k in ks}
X = {k: res[k][0] for k in ks}
full = sum(X.values())/Nk
scale = abs(full).max()
assert abs(full-full.transpose(0, 2, 1, 3)).max() < 1e-10*scale

def orbits(maps):
    seen, out = set(), {}
    for k in ks:
        if k not in seen:
            orb = {tuple(int(v) for v in m(np.array(k)) % mesh) for m in maps}
            seen |= orb
            out[k] = len(orb)
    return out

# ---- finite differences in the 6-cell supercell
Rs = np.array([[m, 0, n] for m in range(3) for n in range(2)])
reps = orbits([lambda k, n=n: k+n*np.array([2, 2, 1]) for n in range(6)])
def fd(evec, h=2e-4):
    eR, out = np.exp(2j*pi*Rs @ q), 0
    u = (eR[:, None, None]*evec.reshape(1, 2, 3)).real.reshape(12, 3)
    pos = ((Rs[:, None]+tau[None]) @ A).reshape(12, 3)
    for sg in (1, -1):
        for k in reps:
            K = np.vstack([pw(np.array(k)/mesh+n*q) for n in range(6)])
            _, B, e, C = solve(K, pos+sg*h*u, 6*vol)
            P = np.einsum('kai,kn->ain', B.conj(), C, optimize=True)
            out = out+sg*2*6/Nk*np.einsum('ajn,n,ain->aij', P, fermi(e), P.conj())/(2*h)
    return 2*np.einsum('r,raij->aij', eR.conj(), out.reshape(6, 2, 9, 9))/6
rng = np.random.default_rng(1)
er = rng.normal(size=6)+1j*rng.normal(size=6)
er /= np.linalg.norm(er)
fdz = fd(np.eye(6)[2].astype(complex))
errfd = max(abs(fd(er)-full @ er).max(), abs(fdz-full[..., 2]).max())/scale
assert errfd < 1e-5  # O(h^2) truncation of the central difference

# ---- the algorithm
def U(g, X, fault=None):  # Cartesian patterns
    X = X.conj() if g['sgn'] == -1 else X
    D = g['D'].T if fault == 'D transposed' else g['D']
    S = np.eye(3) if fault == 'pattern not rotated' else g['S']
    Y = np.zeros_like(X)
    for a in range(2):
        for b in range(2):
            p = g['ph'][a]*g['ph'][b].conj()
            p = {'no phase': 1, 'phase conjugated': p.conj()}.get(fault, p)
            ga, gb = (a if fault == 'no atom permutation' else g['perm'][a]), g['perm'][b]
            Y[ga, :, :, 3*gb:3*gb+3] = p*np.einsum(
                'mi,nj,xy,ijy->mnx', D, D, S, X[a, :, :, 3*b:3*b+3], optimize=True)
    return Y
def ibz(group):
    o = orbits([lambda k, g=g: g['sgn']*g['Wk'] @ k for g in group])
    return sum(w*X[k] for k, w in o.items())/Nk, o
def sym_patterns(group, E, Y):  # Y[a,i,j,mu] for the pattern columns of E
    out = 0
    for g in group:
        T = E.conj().T @ g['G'] @ E
        assert abs(g['G'] @ E-E @ T).max() < 1e-12
        out = out+np.einsum('ca,mi,nj,vu,aiju->cmnv', g['Pa'], g['D'], g['D'],
                            T.conj(), Y, optimize=True)
    return out/len(group)

errk = max(abs(U(g, X[k])-X[tuple(int(v) for v in (g['sgn']*g['Wk'] @ np.array(k)) % mesh)]).max()
           for g in ops for k in ks[::5])/scale
raw, orb = ibz(Gq)
sym = sum(U(g, raw) for g in Gq)/12
raw24, orb24 = ibz(ops)
err12 = abs(sym-full).max()/scale
err24 = abs(sum(U(g, raw24) for g in ops)/24-full).max()/scale
assert max(errk, err12, err24) < 1e-9
I6 = np.eye(6)
circ = lambda b, sg: (I6[3*b]+sg*1j*I6[3*b+1])/2**.5
sets = {'Az,Bz': np.stack([I6[2], I6[5]], 1), 'A+,B-': np.stack([circ(0, 1), circ(1, -1)], 1),
        'A-,B+': np.stack([circ(0, -1), circ(1, 1)], 1)}
Hs = [g for g in Gq if g['perm'][0] == 0]  # stabilizer of the pattern Az
rawH, orbH = ibz(Hs)
Ez = I6[:, [2]]
errH = abs(sym_patterns(Hs, Ez, rawH @ Ez)-full @ Ez).max()/scale
badH = abs(sym_patterns(Hs, Ez, raw @ Ez)-full @ Ez).max()/scale
assert errH < 1e-9 and badH > 1e-3

# ---- cocycle, group law, projector
Z = rng.normal(size=full.shape)+1j*rng.normal(size=full.shape)
for g1, g2 in itertools.product(Gq, Gq):
    g3 = find(g1['S'] @ g2['S'])
    L12 = g1['W'] @ g2['t']+g1['t']-g3['t']
    assert np.allclose(g1['D'] @ g2['D'], g3['D'], atol=1e-11)
    assert np.allclose(g1['G'] @ g2['G'], np.exp(-2j*pi*q @ L12)*g3['G'], atol=1e-11)
    assert np.allclose(U(g1, U(g2, Z)), U(g3, Z), atol=1e-10)
assert np.allclose(sh['G'] @ gl['G'], -gl['G'] @ sh['G'], atol=1e-12)
P = sum(np.kron(np.kron(g['Pa'], np.kron(g['D'], g['D'])), g['G'].conj()) for g in Gq)/12
ev = np.linalg.eigvalsh(P)
rank = sum(np.trace(g['Pa'])*np.trace(g['D'])**2*np.trace(g['G']).conj() for g in Gq)/12
assert abs(P-P.conj().T).max() < 1e-12 and abs(ev*(ev-1)).max() < 1e-10
assert abs(rank-(ev > .5).sum()) < 1e-9

print(f"a = {a0} bohr, c = {c0} bohr, cell volume = {vol:.4f} bohr^3")
print(f"Ecut = {ecut} Ha, mu = {mu} Ha, kT = {kT} Ha, mesh 6x6x2, Nk = {Nk}")
print(f"local Gaussian: V0 = {V0} Ha, width {sv} bohr; projector width {sig} bohr")
print(f"D_l (s,p,d) = {Dl} Ha; q_l = {Ql}; q = (1/3,1/3,1/2)")
npw = [res[k][2] for k in ks]
print(f"plane waves per k: {min(npw)}-{max(npw)}; electrons/cell = "
      f"{sum(res[k][1] for k in ks)/Nk:.4f}")
print(f"group orders: crystal {len(ops)}, G_q {len(Gq)}, stabilizer of Az {len(Hs)}")
print(f"IBZ points: G_q {len(orb)}, with time reversal {len(orb24)}, stabilizer {len(orbH)}")
print(f"G_q orbit sizes: {list(orb.values())}")
for n, g in (('C3', C3), ('sigma_h', sh), ('c-glide', gl)):
    T = sets['Az,Bz'].T @ g['G'] @ sets['Az,Bz']
    print(f"{n}: t={np.round(g['t'], 4)+0}, A->{'AB'[g['perm'][0]]}, "
          f"L_A={g['L'][0].astype(int)}, L_B={g['L'][1].astype(int)}")
    print(f"  exp(-iqL): A {cs(g['ph'][0])}, B {cs(g['ph'][1])}")
    print(f"  T(Az,Bz) rows: [{cs(T[0,0])} {cs(T[0,1])}] [{cs(T[1,0])} {cs(T[1,1])}]")
print("D^1(C3), order y z x:", (np.round(C3['D'][1:4, 1:4], 4)+0).tolist())
print("D^2(C3), order xy yz z2 xz x2-y2:")
for row in np.round(C3['D'][4:, 4:], 4)+0:
    print("  ", row)
print(f"max |D - quadrature| = {errD:.1e}")
print(f"scale max|rho1| = {scale:.6f} 1/bohr (errors below are relative to it)")
print(f"DFPT vs finite difference (h = 2e-4 bohr): {errfd:.1e}")
print(f"X_Sk vs U X_k: {errk:.1e}; raw IBZ vs full: {abs(raw-full).max()/scale:.3f}")
print(f"symmetrized vs full: G_q {err12:.1e}, with time reversal {err24:.1e}")
for n, E in sets.items():
    chi2 = sum(abs(np.trace(E.conj().T @ g['G'] @ E))**2 for g in Gq)/12
    e_ = abs(sym_patterns(Gq, E, raw @ E)-full @ E).max()/scale
    assert abs(chi2-1) < 1e-10 and e_ < 1e-9
    print(f"doublet {n}: <|chi|^2> = {chi2:.6f}, error {e_:.1e}")
print(f"single pattern Az, stabilizer: own IBZ {errH:.1e}, IBZ of G_q {badH:.3f}")
for f in ('no phase', 'phase conjugated', 'D transposed', 'pattern not rotated',
          'no atom permutation'):
    e_ = abs(sum(U(g, raw, f) for g in Gq)/12-full).max()/scale
    assert e_ > 1e-3
    print(f"fault '{f}': error {e_:.3f}")
print(f"rank of P = {rank.real:.0f} of {P.shape[0]} complex components")
for n, ix in (('A s,pz', (0, 0, 2)), ('A s,px', (0, 0, 3)), ('B s,px', (1, 0, 3)),
              ('B s,py', (1, 0, 1))):
    print(f"rho1 {n} [Az] (1/bohr): raw {cs(raw[ix][2])}, sym {cs(sym[ix][2])}")
    print(f"    full mesh {cs(full[ix][2])}, finite diff {cs(fdz[ix])}")
print(f"rho1 B s,pz [Bz] (1/bohr): raw {cs(raw[1,0,2,5])}, full {cs(full[1,0,2,5])}")
assert abs(full[1, 0, 1, 2]+1j*full[1, 0, 3, 2]) < 1e-10*scale  # C3 selection rule
assert abs(full[0, 0, 3, 2]) < 1e-10*scale
print("ALL CHECKS PASSED")
```

Printed output:

```
a = 4.74 bohr, c = 7.69 bohr, cell volume = 149.6283 bohr^3
Ecut = 3.0 Ha, mu = 0.1 Ha, kT = 0.05 Ha, mesh 6x6x2, Nk = 72
local Gaussian: V0 = 1.0 Ha, width 1.0 bohr; projector width 1.0 bohr
D_l (s,p,d) = [ 0.5  0.3 -1.5] Ha; q_l = [0.2 0.1 0.5]; q = (1/3,1/3,1/2)
plane waves per k: 30-44; electrons/cell = 14.1639
group orders: crystal 24, G_q 12, stabilizer of Az 6
IBZ points: G_q 20, with time reversal 20, stabilizer 28
G_q orbit sizes: [1, 1, 6, 6, 6, 6, 3, 3, 3, 3, 6, 6, 1, 1, 3, 3, 6, 6, 1, 1]
C3: t=[0. 0. 0.], A->A, L_A=[-1 -1  0], L_B=[-1  0  0]
  exp(-iqL): A -0.500000-0.866025i, B -0.500000+0.866025i
  T(Az,Bz) rows: [-0.500000-0.866025i -0.000000+0.000000i] [-0.000000+0.000000i -0.500000+0.866025i]
sigma_h: t=[0.  0.  0.5], A->A, L_A=[0 0 0], L_B=[ 0  0 -1]
  exp(-iqL): A +1.000000+0.000000i, B -1.000000+0.000000i
  T(Az,Bz) rows: [-1.000000+0.000000i +0.000000+0.000000i] [+0.000000+0.000000i +1.000000-0.000000i]
c-glide: t=[0.  0.  0.5], A->B, L_A=[-1 -1  0], L_B=[ 0 -1  1]
  exp(-iqL): A -0.500000-0.866025i, B +0.500000-0.866025i
  T(Az,Bz) rows: [+0.000000+0.000000i +0.500000-0.866025i] [-0.500000-0.866025i +0.000000+0.000000i]
D^1(C3), order y z x: [[-0.5, 0.0, 0.866], [0.0, 1.0, 0.0], [-0.866, 0.0, -0.5]]
D^2(C3), order xy yz z2 xz x2-y2:
   [-0.5    0.     0.     0.    -0.866]
   [ 0.    -0.5    0.     0.866  0.   ]
   [0. 0. 1. 0. 0.]
   [ 0.    -0.866  0.    -0.5    0.   ]
   [ 0.866  0.     0.     0.    -0.5  ]
max |D - quadrature| = 1.3e-15
scale max|rho1| = 0.108733 1/bohr (errors below are relative to it)
DFPT vs finite difference (h = 2e-4 bohr): 3.1e-08
X_Sk vs U X_k: 6.8e-14; raw IBZ vs full: 1.925
symmetrized vs full: G_q 3.5e-15, with time reversal 3.6e-15
doublet Az,Bz: <|chi|^2> = 1.000000, error 3.1e-15
doublet A+,B-: <|chi|^2> = 1.000000, error 3.1e-15
doublet A-,B+: <|chi|^2> = 1.000000, error 1.9e-15
single pattern Az, stabilizer: own IBZ 2.0e-15, IBZ of G_q 0.292
fault 'no phase': error 0.987
fault 'phase conjugated': error 1.129
fault 'D transposed': error 0.926
fault 'pattern not rotated': error 2.330
fault 'no atom permutation': error 0.505
rank of P = 81 of 972 complex components
rho1 A s,pz [Az] (1/bohr): raw +0.108733-0.011505i, sym +0.108733-0.000000i
    full mesh +0.108733+0.000000i, finite diff +0.108733-0.000000i
rho1 A s,px [Az] (1/bohr): raw -0.000000+0.000000i, sym -0.000000-0.000000i
    full mesh -0.000000+0.000000i, finite diff +0.000000+0.000000i
rho1 B s,px [Az] (1/bohr): raw -0.021381+0.008354i, sym -0.025604+0.014783i
    full mesh -0.025604+0.014783i, finite diff -0.025604+0.014783i
rho1 B s,py [Az] (1/bohr): raw +0.014971+0.033431i, sym +0.014783+0.025604i
    full mesh +0.014783+0.025604i, finite diff +0.014783+0.025604i
rho1 B s,pz [Bz] (1/bohr): raw +0.108733+0.011505i, full +0.108733+0.000000i
ALL CHECKS PASSED
```
